# Half an excess electron at the abrupt Ge/GaAs(001) interface

Let GaAs end in a perfect (001) plane of arsenic, and bond that plane to germanium. If every bond holds two electrons and no others are present, the interface carries a fixed charge of 50 µC/cm². With a relative permittivity of 14, and equal layers between oppositely charged interfaces, the field is 20 MV/cm, about 200 times a rough breakdown field of 0.1 MV/cm for Ge. Replace every second arsenic atom of that one plane by germanium, and the charge of that interface vanishes, together with its contribution to the long-range field. Two derivations explain this, one by counting electrons in bonds and the other by Gauss's law.

## The interface and the conventions

The crystal is coherent and tetrahedrally bonded, with cubic lattice constant $a$. Its (001) planes are $a/4$ apart, and each contains one atom per 1x1 cell of area $A=a^2/2$. The $z$ axis points from Ge into GaAs. In each plane-to-plane step an atom has two bonds forward and two bonds back.

The valences are $Z=3$ for Ga, 4 for Ge and 5 for As. A fraction $x$ of the interfacial As plane is replaced by Ge, without vacancies or broken bonds. Let $\nu(x)$ be the number of valence electrons per 1x1 cell in excess of two per bond. The claim is

$$\nu(x)=\tfrac12-x .$$

One sign needs care. The atoms are neutral, so the interface with all its electrons is neutral. If only the bonds are filled, $\nu$ electrons are missing and the fixed charge is $+\nu$, in units of the elementary charge $e$. The algebra below is in atomic units.

## First derivation: electrons in bonds

Assign $Z/4$ electrons of each atom to each of its four bonds. A bond between atoms $i$ and $j$ then has the surplus

$$s_{ij}=\frac{Z_i+Z_j}{4}-2 .$$

The four kinds of bond give

$$s_{\rm GaAs}=\tfrac{3+5}{4}-2=0,\qquad s_{\rm GeGe}=\tfrac{4+4}{4}-2=0,$$

$$s_{\rm GeAs}=\tfrac{4+5}{4}-2=+\tfrac14,\qquad s_{\rm GaGe}=\tfrac{3+4}{4}-2=-\tfrac14 .$$

Both bulk crystals are balanced, so a surplus can come only from the bonds of the interfacial plane. An As atom there has two bonds to Ge, with surplus $2\times\frac14$, and two to Ga, with none. A Ge atom in its place has two balanced bonds to Ge and two bonds to Ga, with surplus $-2\times\frac14$. Weighting by the composition,

$$\nu(x)=(1-x)\tfrac12+x\left(-\tfrac12\right)=\tfrac12-x .$$

At $x=0$ there is half an excess electron. At $x=1$ the whole As plane has become Ge, so Ge now meets a Ga plane and half an electron is lacking. The zero lies midway, at $x=\frac12$.

The division into quarters is bookkeeping, and a count of whole atoms confirms it. Take a GaAs layer of 17 planes with As at both faces, embedded periodically in Ge. It has 9 As and 8 Ga atoms per 1x1 cell. Relative to four electrons per atom, which fill two bonds per atom, the surplus is $9-8=1$. The two faces are equivalent by symmetry, so each has $\frac12$. Replacing a fraction $x$ of an As face by Ge removes $x$ electrons and no bonds, which gives $\frac12-x$ again.

### Why a bond holds two electrons

The count has physical force if the levels below the gap number one per spin per bond. A model with four hybrids on each atom shows when this is so. Two hybrids that point at each other are coupled by $-V_2$, and two hybrids on the same atom by $-V_1$, with $V_1,V_2>0$. The hybrid energies are $+\delta$ on Ga, 0 on Ge and $-\delta$ on As.

First set $V_1=0$. A bond between hybrids of energies $e_i$ and $e_j$ is a two-level problem,

$$(E-e_i)(E-e_j)=V_2^2,$$

$$E_\pm=\frac{e_i+e_j}{2}\pm\sqrt{V_2^2+\left(\frac{e_i-e_j}{2}\right)^2}.$$

There is one bonding level and one antibonding level per bond. Now restore $V_1$. On one atom its matrix is $-V_1(J-I)$, where $J$ has all 16 elements equal to one. Since $J$ has eigenvalues 4, 0, 0, 0, this term has eigenvalues $-3V_1$ once and $+V_1$ three times. Weyl's inequality says that adding it moves each level, in order of energy, down by at most $3V_1$ and up by at most $V_1$. With $N_b$ bonds,

$$E_{N_b}\le \max E_-+V_1,\qquad E_{N_b+1}\ge \min E_+-3V_1 .$$

A gap is therefore guaranteed if

$$\min E_+-\max E_->4V_1 ,$$

and $N_b$ levels per spin lie below it. The condition is sufficient, not necessary.

Take round values $V_1=1.0$, $V_2=4.5$ and $\delta=1.5$ eV. At the abrupt As interface the highest bonding level is that of Ge-Ge, $-4.5$ eV. The lowest antibonding level is that of Ge-As, $-0.75+\sqrt{4.5^2+0.75^2}=3.812$ eV. The gap must include the interval from $-4.5+1.0=-3.500$ eV to $3.812-3.0=0.812$ eV. Diagonalization of the 32-plane superlattice, on a 4 x 4 in-plane mesh, puts the gap edges at $-3.500$ and $1.481$ eV. The lower edge meets its bound to the printed digits; the upper one lies inside the allowed range. The number of levels below the gap equals the number of bonds at each mesh point, also for $x=\frac14$, $\frac12$ and 1.

The excess electrons must therefore occupy states above this gap. They need not sit in the Ge-As bonds whose surplus was counted.

### Ionic bonds do not alter the count

Bonding electrons are not shared equally in GaAs. In the hybrid model the filled bonds leave an As atom deep in the layer with charge $-0.160\,e$ and a Ga atom with $+0.160\,e$, whereas equal sharing would give $+1$ and $-1$. The interface charge nevertheless stays the same.

To see why, let $t$ be the electron charge moved from Ga to As in each Ga-As bond, relative to equal sharing. Let $s$ be that moved from Ge to As in a Ge-As bond, and $r$ that moved from Ga to Ge in a Ga-Ge bond. The plane charges, starting with the last pure Ge plane, are

$$q_{-1}=2(1-x)s,$$

$$q_0=(1-x)-2(1-x)s-2(1-x)t-2xr,$$

$$q_1=-1+2(1-x)t+2xr+2t,$$

$$q_2=1-4t .$$

From there on the charges alternate as $q_3=-q_2$, and so forth. A macroscopic charge must not depend on this bulk alternation, so average over two plane spacings:

$$\bar q_n=\frac{q_{n-1}+2q_n+q_{n+1}}{4}.$$

In the bulk $\bar q_n=0$. Summing $\bar q_n$ from deep in Ge to plane 2 gives every earlier plane full weight, $q_2$ weight $\frac34$ and $q_3$ weight $\frac14$. Since $q_3=-q_2$, the result is

$$Q=q_{-1}+q_0+q_1+\tfrac12q_2 .$$

The terms in $s$, $r$ and $(1-x)t$ cancel in pairs. What remains is

$$Q=(1-x)-1+2t+\tfrac12-2t=\tfrac12-x .$$

This algebra lets charge move only within a bond. The diagonalized model also lets it spread further. There the summed charge is $+0.50000$, $+0.25000$, $0.00000$ and $-0.50000\,e$ per cell for $x=0$, $\frac14$, $\frac12$ and 1. Both faces of these cells are mixed alike, so symmetry already favours an equal split. A sharper test is a 16-plane layer with one As face and one Ga face, which gives $+0.50000$ and $-0.50000\,e$. The levels of the model are held fixed, so these numbers contain no polarization by the interface field.

## Second derivation: core charges and Gauss's law

Now forget the bonds. Begin with a perfect Ge crystal whose valence bands are full. It is neutral and has no macroscopic field. Keep its electrons, and change the cores on one side: one positive unit is added at each As site and one removed at each Ga site. Relative to Ge, the added charges per cell are

$$0,\;0,\;(1-x),\;-1,\;+1,\;-1,\ldots$$

Ignore the response of the electrons at first, and let the field on the Ge side be $E_{\rm Ge}$. Crossing a plane of charge $q$ per cell raises the field by $4\pi q/A$. In successive gaps between planes on the GaAs side,

$$E-E_{\rm Ge}=\frac{4\pi}{A}(1-x),\quad \frac{4\pi}{A}(-x),\quad \frac{4\pi}{A}(1-x),\ldots$$

The macroscopic field is the mean over one pair of gaps:

$$E_{\rm GaAs}-E_{\rm Ge}=\frac{4\pi}{A}\,\frac{(1-x)-x}{2}=\frac{4\pi}{A}\left(\tfrac12-x\right).$$

By Gauss's law this is the field jump of a sheet with charge $\frac12-x$ per cell. Neutralizing it takes $\frac12-x$ further electrons, so $\nu=\frac12-x$ once more.

The electrons do respond. If they remain insulating and the response is linear, with the same permittivity $\epsilon$ on both sides, they reduce the field jump to

$$\Delta E=\frac{4\pi\nu}{A\epsilon}.$$

Polarization weakens the field, but it does not change the source charge $\nu$ or supply the missing electrons. At $x=\frac12$ the source is zero and so is the macroscopic field jump, whatever the common value of $\epsilon$. If the two permittivities differ, an applied field still changes at the neutral interface, because it is the displacement field that stays continuous.

### The dipole that remains

A vanishing charge does not make the interface electrically featureless. At $x=\frac12$, with no field in Ge, the bare field alternates between $+4\pi/a^2$ and $-4\pi/a^2$, because $\frac12\times4\pi/A=4\pi/a^2$. Over the first gap of width $a/4$ the potential falls by

$$\frac{4\pi}{a^2}\,\frac a4=\frac{\pi}{a},$$

and over the next it returns to zero. It runs linearly between 0 and $-\pi/a$, so its mean in GaAs, relative to Ge, is

$$\Delta V_{\rm bare}=-\frac{\pi}{2a}.$$

This is the contribution of the counting charges, not the whole band offset. If the GaAs instead ends in a Ga plane that is half replaced by Ge, all added charges change sign and so does $\Delta V$. Both interfaces are neutral, but their counting charges contribute band shifts in opposite directions.

Spreading the mixing over two planes can remove this dipole too. Let the first plane be As$_{1/4}$Ge$_{3/4}$ and the second Ga$_{3/4}$Ge$_{1/4}$, followed by pure As. The added charges are $\frac14,-\frac34,+1,-1,\ldots$, and their running sums are $\frac14,-\frac12,+\frac12,-\frac12,\ldots$. In units of $4\pi(a/4)/A=2\pi/a$, the potential after successive gaps is

$$-\tfrac14,\;+\tfrac14,\;-\tfrac14,\;+\tfrac14,\ldots$$

Both its mean slope and its mean value in GaAs vanish.

## Numbers for Ge/GaAs

Use the rough values $a=5.65$ angstrom and $\epsilon=14$. The cell area is $5.65^2/2=15.96$ angstrom². Half an electron per cell is a sheet density of $3.13\times10^{14}$ cm$^{-2}$, or 50.2 µC/cm².

Suppose equal thick layers alternate between interfaces of charge $+\frac12$ and $-\frac12$. Periodicity requires no net potential drop, so the two fields are equal and opposite. Each is half the jump:

$$|E|=\frac12\,\frac{4\pi}{a^2\epsilon}=\frac{2\pi}{a^2\epsilon}.$$

In SI form this is $\sigma/(2\epsilon_0\epsilon)$. With $\sigma=0.5019$ C/m² and $\epsilon_0=8.854\times10^{-12}$ F/m it gives 20.2 MV/cm, or 0.202 V/angstrom.

For the half-replaced As plane, restoring units with $e^2/(4\pi\epsilon_0)=14.40$ eV angstrom gives

$$\Delta V_{\rm bare}=-\frac{\pi}{2}\,\frac{14.40}{5.65}\ {\rm V}=-4.00\ {\rm V}.$$

A numerical solution of Poisson's equation for the periodic planes gives $-4.003$ V, and zero to the printed digits for the two-plane arrangement. Division by 14 estimates the screened step as $-0.29$ V, which raises electron energies in GaAs by 0.29 eV. In this linear estimate, the counting charges of the half-replaced Ga plane lower them by the same amount. Taking $\epsilon$ as 13 or 16 changes the magnitude to 0.31 or 0.25 V. In linear response with one common medium the step depends only on the long-wavelength permittivity: an $\epsilon(q)$ that starts at 14 and falls off at short wavelength gives the same $-0.29$ V. The error lies in what is left out, namely two different media, nonlinear response and atomic relaxation, and this range does not measure it.

### Why the ideal charged interface cannot persist

The 20 MV/cm field is a measure of instability. It changes the potential energy by a rough Ge gap of 0.70 eV over $0.70/0.2024=3.5$ angstrom, less than one lattice constant. Charge can then pass between the bands. For a triangular barrier of height $E_g$, field force $F$ and tunnelling mass $m$, the exponent is

$$S=2\int_0^{E_g/F}\!\!\sqrt{2m(E_g-Fz)}\,dz .$$

With $u=E_g-Fz$ and $dz=-du/F$,

$$S=\frac{2\sqrt{2m}}{F}\int_0^{E_g}\!\sqrt u\,du=\frac{4\sqrt{2m}\,E_g^{3/2}}{3F}.$$

For the round value $m=0.10$ electron masses $S=0.62$; it grows as $\sqrt m$ and is 1.1 for $m=0.33$. An exponent of order one means that the gap is no effective barrier, and also that this semiclassical formula is outside its accurate range.

If the excess electrons stay at the interface, they are strongly degenerate. Put them in one subband of the four Ge valleys, with rough masses $m_l=1.6$ and $m_t=0.08$. Each valley axis has squared cosine $\frac13$ with the interface normal, so the inverse-mass element along the normal is

$$W_{zz}=\frac{1}{3m_l}+\frac{2}{3m_t}=0.21+8.33=8.54 .$$

Completing the square in $k_z$ leaves an in-plane inverse-mass matrix whose determinant is the full determinant $1/(m_lm_t^2)$ divided by $W_{zz}$, that is, $1/(m_lm_t^2W_{zz})$. The density mass is the inverse square root of this determinant. Hence $m_d=\sqrt{m_lm_t^2W_{zz}}=0.296$. Two spins and four valleys give $n=4m_dE_F/\pi$, hence

$$E_F=\frac{\pi n}{4m_d}=0.63\ {\rm eV}.$$

This is about 24 times the thermal energy of 0.026 eV at 300 K, and comparable with the gap. Parabolic bands and a single subband are not trustworthy there. The energy is also counted from the bottom of the subband. With the light normal mass $1/W_{zz}=0.117$, confinement against a hard wall would raise that bottom by about 3 eV, and the heavier $\Delta$ valleys of Ge would then lie lower. The number shows only that the electrons would be degenerate; it is not a predicted level.

## What each derivation assumes

The bond count needs an unbroken network and a gap that separates one level per spin per bond from the rest. It needs no permittivity, and unequal sharing within bonds does not affect it. It gives the number of excess electrons, but neither their location nor the field. A vacancy or a broken bond changes the number of available levels, and the formula must then be recounted.

The electrostatic argument needs no bonds. It needs a full-band insulating reference, cores that differ by whole charges, and a macroscopic average over the alternating planes. It gives the field and the residual dipole as well. Its screened values further assume linear response. If electrons cross the gap, the source charge from the cores is still $\nu$, but the field jump is reduced by the transferred charge.

Both arguments concern averages parallel to the interface. Neither shows that half replacement has the lowest energy, or which sites the Ge atoms choose. Nor is it the only neutral choice: keeping the As plane whole and replacing half of the adjacent Ge plane by Ga removes half an electron and no bonds, so it also gives zero. This is the half-replaced Ga plane treated above, described from the other side.

In a real Ge/GaAs heterostructure, the lattice constant and the gap of Ge are close to those used here, and the permittivity of 14 lies between about 16 for Ge and about 13 for GaAs; the gap of GaAs is about twice that of Ge. The hybrid-model gap of about 5 eV is far too large; it serves to test the count, which is unchanged while the gap stays open. With a gap as small as the real one, levels bound to the interface can enter the bulk gap and narrow it, so the states above the dividing gap may be interface states. Real growth does not guarantee an abrupt plane or a precise half mixture. For equal thick layers, opposite errors in charge at successive interfaces and no mobile carriers, the field is proportional to $|x-\frac12|$. Staying below 0.1 MV/cm would require

$$|x-\tfrac12|<0.5\times\frac{0.1}{20.24}=0.0025 .$$

An error of 0.01 would give 0.4 MV/cm under the same conditions. A bulk breakdown field is a relevant limit only for layers thicker than the length of a gap-sized drop, which is 70 nm at 0.1 MV/cm and 17.5 nm at 0.4 MV/cm. In 10 nm layers a drop of 0.70 V needs an error of about 0.017. Mobile carriers can screen such a residue, which then acts as sheet doping. Atomic mixing over several planes can also move the dipole step: among the neutral arrangements treated here, its estimated value runs from $-0.29$ through zero to $+0.29$ V. The numerical output lists the values used.

## Values computed for the example and the checks

```
Hybrid couplings V1, V2: 1.0, 4.5 eV
Hybrid energy step delta: 1.5 eV
Superlattice planes; in-plane mesh: 32; 4 x 4
x=0.00: bond-count excess +0.5000 electron/cell
x=0.00: local filled-bond charge +0.50000 e/cell
x=0.25: bond-count excess +0.2500 electron/cell
x=0.25: local filled-bond charge +0.25000 e/cell
x=0.50: bond-count excess +0.0000 electron/cell
x=0.50: local filled-bond charge +0.00000 e/cell
x=1.00: bond-count excess -0.5000 electron/cell
x=1.00: local filled-bond charge -0.50000 e/cell
x=0: gap limits from bonds -3.500, 0.812 eV
x=0: computed gap edges -3.500, 1.481 eV
Mid-layer As, Ga charges: -0.160, +0.160 e
Opposite abrupt faces: +0.50000, -0.50000 e/cell
Lattice constant (rough input): 5.65 angstrom
1x1 cell area: 15.961 angstrom^2
Relative permittivity (rough input): 14.0
Abrupt fixed sheet charge: 50.19 uC/cm2
Excess electron density: 3.133e+14 cm^-2
Field magnitude in equal layers: 20.24 MV/cm
Same field: 0.2024 V/angstrom
Half-As bare potential step: -4.003 V
Half-As screened potential step: -0.286 V
Half-As electron-energy step: +0.286 eV
Half-Ga screened potential step: +0.286 V
Two-plane bare step magnitude: 0.000000 V
Half-As step for permittivity 13, 16: -0.308, -0.250 V
Band gap (rough input): 0.70 eV
Breakdown field (rough input): 0.10 MV/cm
Field / breakdown field: 202.4
Length for a gap-sized drop: 3.46 angstrom
Allowed composition error |x-1/2|: 0.00247
Tunnelling mass (round input): 0.10 electron mass
Triangular-barrier tunnelling exponent: 0.625
Valley masses (rough input): 1.60, 0.08 electron mass
Number of Ge valleys: 4
In-plane density mass: 0.296 electron mass
One-subband Fermi energy: 0.634 eV
Temperature of use: 300 K
Thermal energy: 0.0259 eV
```
